# Slant columns under a low Sun: the Chapman grazing-incidence function

The rate at which an atom in a thermosphere absorbs sunlight depends on how much absorber the light has crossed before reaching it. This guide derives the ratio of that slant column to the vertical column, from an overhead Sun down to a horizontal ray. At each **Predict** prompt, cover the lines below it and write your answer first.

## 1. Premises and conventions

1. The absorber, atomic oxygen, is spherically symmetric about the centre of a planet of radius $R$.
2. The observation point $P$ lies at altitude $z$, at distance $r_0=R+z$ from the centre. Along and above the level of $P$, the number density is
$$n(r)=n_0\,e^{-(r-r_0)/H},$$
with a constant scale height $H$ and with $n_0$ the density at $P$.
3. Light arrives as a parallel beam along straight lines. The solar zenith angle $\chi$ is measured at $P$ from the outward vertical, and $0\le\chi\le\pi/2$.
4. The light has a single wavelength. Oxygen is the one absorber, with a constant cross section $\sigma$, and there is no scattering or emission.

Two abbreviations are used throughout:
$$x=\frac{R+z}{H},\qquad \mu=\cos\chi .$$

Let $N_s$ be the number of atoms per unit area along the ray from $P$ towards the Sun. By the Beer–Lambert law the photon flux at $P$ is $\Phi_\infty e^{-\sigma N_s}$, where $\Phi_\infty$ is the flux above the atmosphere. The first-order rate coefficient for photoabsorption by an atom at $P$ is therefore
$$J=\sigma\Phi_\infty e^{-\sigma N_s}.$$
The kinetic problem has become a geometric one: find $N_s$.

The vertical column is the integral along the outward radius,
$$N_v=\int_{r_0}^{\infty}n(r)\,dr=n_0H,$$
and the Chapman function is defined as the ratio
$$\mathrm{Ch}(x,\chi)=\frac{N_s}{N_v}.$$

## 2. The path integral

**Predict.** Walk a distance $s$ from $P$ towards the Sun. How far are you from the planet's centre?

Put the centre at the origin and $P$ at height $r_0$ on the vertical axis. After the walk the vertical coordinate is $r_0+s\mu$ and the horizontal coordinate is $s\sin\chi$. Adding the squares and using $\mu^2+\sin^2\chi=1$ gives
$$r(s)^2=r_0^2+2r_0s\mu+s^2 .$$

The slant column is the integral of $n(r(s))$ over $s$ from zero to infinity. Divide it by $n_0H$ and measure the path in scale heights, $s=Ht$. The result is
$$\mathrm{Ch}(x,\chi)=\int_0^\infty \exp\!\left(x-\sqrt{x^2+2x\mu t+t^2}\right)dt. \tag{1}$$
The premises thus enter through two dimensionless quantities, $x$ and $\mu$.

**Predict.** What should (1) give for an overhead Sun?

With $\mu=1$ the square root is $x+t$, the integrand is $e^{-t}$, and $\mathrm{Ch}=1$. The slant ray is then the vertical ray.

**Predict.** Is the plane-parallel value $\sec\chi$ too large or too small on a sphere?

Compare squares:
$$x^2+2x\mu t+t^2\ \ge\ x^2+2x\mu t+\mu^2t^2=(x+\mu t)^2 .$$
The square root in (1) is therefore at least $x+\mu t$. For $\mu>0$,
$$\mathrm{Ch}(x,\chi)\le\int_0^\infty e^{-\mu t}\,dt=\sec\chi. \tag{2}$$
The surfaces of constant density curve away beneath the ray, so the ray gains altitude faster than it would over a plane. The secant is an upper bound.

## 3. From path length to altitude

The exponential in (1) is simple in altitude and awkward in path length. Let $u$ be the altitude gained above $P$, in scale heights, so that
$$(x+u)^2=x^2+2x\mu t+t^2 .$$

**Predict.** Solve for $t$. Which root belongs to the ray?

This is a quadratic equation in $t$. The ray has $t\ge0$, which selects the positive square root:
$$t=-x\mu+\sqrt{x^2\mu^2+2xu+u^2}.$$
Differentiation gives
$$\frac{dt}{du}=\frac{x+u}{\sqrt{x^2\mu^2+2xu+u^2}}>0 .$$
As $t$ runs from zero to infinity, $u$ does the same and never turns back. The condition $\chi\le\pi/2$ is used here: for a larger angle the ray would first descend, and one altitude could occur twice.

Substitution in (1) yields
$$\mathrm{Ch}(x,\chi)=\int_0^\infty e^{-u}g(u)\,du,\qquad g(u)=\frac{x+u}{\sqrt{x^2\mu^2+2xu+u^2}}. \tag{3}$$
No approximation has been made. At $\mu=0$ the integrand grows like $u^{-1/2}$ near $u=0$, which is integrable.

## 4. What large $x$ allows

The factor $e^{-u}$ concentrates the integral at values of $u$ of order one. When $x\gg1$, such $u$ are small compared with $x$.

**Predict.** Which terms of $g$ can be dropped without spoiling the horizontal case?

In the numerator, $u$ is small beside $x$. In the denominator, $u^2$ is small beside $2xu$. The term $2xu$ must stay: at $\mu=0$ it is the leading term, and without it the integrand would diverge. The simplified weight is
$$g_0(u)=\frac{x}{\sqrt{x^2\mu^2+2xu}}=\frac{1}{\sqrt{\mu^2+2u/x}},$$
and its integral is called
$$F(x,\chi)=\int_0^\infty e^{-u}g_0(u)\,du. \tag{4}$$

How far can $F$ be from $\mathrm{Ch}$? For $u>0$ the ratio of the two weights is
$$\frac{g}{g_0}=\frac{1+u/x}{\sqrt{1+q}},\qquad q=\frac{u^2}{x^2\mu^2+2xu},\qquad 0<q\le\frac{u}{2x}.$$

- Since $q>0$, the ratio is less than $1+u/x$.
- Since $\sqrt{1+q}\le1+q\le1+u/(2x)<1+u/x$, the ratio is greater than one.

Multiplying by $e^{-u}g_0$ and integrating gives
$$F<\mathrm{Ch}<F+\frac1x\int_0^\infty u\,e^{-u}g_0(u)\,du .$$

**Predict.** The last integral contains an extra factor $u$, whose mean under the weight $e^{-u}$ is one. Is the integral larger or smaller than $F$?

The function $g_0$ decreases with $u$. Hence $u-1$ and $g_0(u)-g_0(1)$ have opposite signs on either side of $u=1$, and
$$\int_0^\infty e^{-u}(u-1)\,[g_0(u)-g_0(1)]\,du<0 .$$
The term with the constant $g_0(1)$ vanishes, because $\int_0^\infty e^{-u}(u-1)\,du=0$. What remains says that $\int_0^\infty u\,e^{-u}g_0\,du<F$. Therefore
$$F(x,\chi)<\mathrm{Ch}(x,\chi)<\left(1+\frac1x\right)F(x,\chi). \tag{5}$$
The relative difference is below $1/x$ at every zenith angle from overhead to horizontal. This is the precise sense in which $F$ represents $\mathrm{Ch}$ for $x\gg1$.

## 5. The error-function form

**Predict.** Which substitution turns (4) into a Gaussian integral?

Take out a factor from the square root:
$$F=\sqrt{\frac x2}\int_0^\infty\frac{e^{-u}}{\sqrt{u+x\mu^2/2}}\,du .$$
Now set $v^2=u+x\mu^2/2$ with $v\ge0$. Then $du=2v\,dv$, the denominator is $v$, and the lower limit is $v=\mu\sqrt{x/2}$. The exponential becomes $e^{-u}=e^{x\mu^2/2}e^{-v^2}$, so
$$F=2\sqrt{\frac x2}\;e^{x\mu^2/2}\int_{\mu\sqrt{x/2}}^{\infty}e^{-v^2}dv .$$
With the convention
$$\operatorname{erfc}(y)=\frac{2}{\sqrt\pi}\int_y^\infty e^{-v^2}dv,$$
the remaining integral is $\tfrac12\sqrt\pi\,\operatorname{erfc}(\mu\sqrt{x/2})$. Thus, for $x\gg1$ and $0\le\chi\le\pi/2$,
$$\boxed{\mathrm{Ch}(x,\chi)\simeq F(x,\chi)=\sqrt{\frac{\pi x}{2}}\;\exp\!\left(\frac{x\cos^2\chi}{2}\right)\operatorname{erfc}\!\left(\sqrt{\frac x2}\,\cos\chi\right)} \tag{6}$$
with the error bounded by (5).

## 6. Recovering the secant

**Predict.** The angle enters (6) through one combination, apart from the prefactor. What must be large for $\sec\chi$ to return?

Write (4) for $\mu>0$ as
$$F=\sec\chi\int_0^\infty e^{-u}\left(1+\frac{2u}{x\mu^2}\right)^{-1/2}du .$$
For $w\ge0$ the function $(1+w)^{-1/2}$ is at most one. Because it is convex, it also lies on or above its tangent at $w=0$, which is $1-w/2$. Setting $w=2u/(x\mu^2)$ and using $\int_0^\infty u\,e^{-u}du=1$ gives
$$\sec\chi\left(1-\frac{1}{x\cos^2\chi}\right)\le F\le\sec\chi. \tag{7}$$
Combine this with $F<\mathrm{Ch}\le\sec\chi$ from (5) and (2). Both $F$ and $\mathrm{Ch}$ are squeezed towards the secant when
$$x\cos^2\chi\gg1 .$$
A large $x$ alone does not suffice: the Sun must also stand high enough that $\cos\chi\gg x^{-1/2}$.

## 7. The horizontal ray

**Predict.** Put $\chi=\pi/2$ in (6). What is left?

The exponential and the complementary error function both equal one, so
$$F(x,\pi/2)=\sqrt{\frac{\pi x}{2}} .$$
The secant diverges here, while the column on the sphere stays finite.

The path integral (1) can also be done without assuming large $x$. With $\mu=0$ it reads
$$\mathrm{Ch}(x,\pi/2)=e^x\int_0^\infty e^{-\sqrt{x^2+t^2}}\,dt .$$

**Predict.** Which substitution removes the square root?

Set $t=x\sinh\theta$. Then $\sqrt{x^2+t^2}=x\cosh\theta$ and $dt=x\cosh\theta\,d\theta$. The modified Bessel function of the second kind has the integral representation
$$K_1(x)=\int_0^\infty e^{-x\cosh\theta}\cosh\theta\,d\theta,\qquad x>0,$$
so that
$$\mathrm{Ch}(x,\pi/2)=x\,e^x K_1(x). \tag{8}$$
This holds for every $x>0$ under the premises of Section 1. Equation (6) gives its leading form for large $x$.

**Predict.** Does the first correction to $\sqrt{\pi x/2}$ raise or lower it?

By (5) it must raise it. To find its size, return to (3) with $\mu=0$ and write $a=u/x$:
$$g=\sqrt{\frac{x}{2u}}\;h(a),\qquad h(a)=\frac{1+a}{\sqrt{1+a/2}} .$$
Here $h(0)=1$ and $h'(0)=3/4$. The second derivative is
$$h''(a)=-\frac18\left(1+\frac a2\right)^{-3/2}-\frac3{16}\left(1+\frac a2\right)^{-5/2},$$
which lies between $-1$ and zero for $a\ge0$. Taylor's theorem then gives
$$1+\frac{3a}4-\frac{a^2}2\le h(a)\le1+\frac{3a}4 .$$
Averaged with the weight $e^{-u}u^{-1/2}/\sqrt\pi$, which has unit area, $u$ gives $1/2$ and $u^2$ gives $3/4$. Hence
$$1+\frac{3}{8x}-\frac{3}{8x^2}\le\frac{x\,e^xK_1(x)}{\sqrt{\pi x/2}}\le1+\frac{3}{8x}. \tag{9}$$

In ordinary lengths, the leading result is
$$N_s\simeq n_0\sqrt{\frac{\pi(R+z)H}{2}} .$$
The horizontal ray crosses as many atoms as a path of length $\sqrt{\pi(R+z)H/2}$ at the constant density $n_0$.

## 8. Numerical illustration: thermospheric oxygen

Take atomic oxygen with $H=$ 50 km and a point at $z=$ 200 km. The model planet has an assumed radius $R=$ 6400 km. Then
$$x=\frac{R+z}{H}$$
equals 132, and (5) limits the relative error of $F$ to less than 0.76 percent.

For the kinetics, assume a density $n_0=$ 4 × 10⁹ cm$^{-3}$ at $P$, a cross section $\sigma=$ 10⁻¹⁷ cm$^2$ and a flux $\Phi_\infty=$ 10¹⁰ cm$^{-2}$ s$^{-1}$. The vertical column is $n_0H=$ 2.00 × 10¹⁶ cm$^{-2}$, and the vertical optical depth is $\tau_v=\sigma n_0H=$ 0.200.

**Predict.** Before reading the table, decide at which of its angles the secant fails most.

The column $F$ comes from (6), and the column $\mathrm{Ch}$ from numerical integration of (1). The last column is $J/(\sigma\Phi_\infty)=e^{-\tau_vF}$.

| $\chi$ | $\sec\chi$ | $F$ | $\mathrm{Ch}$ | $e^{-\tau_vF}$ |
|---|---|---|---|---|
| 60° | 2.00 | 1.94 | 1.96 | 0.678 |
| 80° | 5.76 | 4.85 | 4.88 | 0.379 |
| 85° | 11.5 | 7.53 | 7.56 | 0.222 |
| 90° | diverges | 14.4 | 14.4 | 0.0561 |

The secant fails most in the last row, where it has no finite value. The horizontal ray there crosses 14.4 vertical columns, equivalent to 720 km of gas at the density $n_0$. Equation (8) gives 14.440 for the same ratio, against 14.399 from (6).

The rate coefficient for photoabsorption at $P$ with the Sun on the horizontal is
$$J=\sigma\Phi_\infty e^{-\tau_vF(x,\pi/2)},$$
which is 5.61 × 10⁻⁹ s$^{-1}$ in this model, compared with 1.00 × 10⁻⁷ s$^{-1}$ above the atmosphere.